# Bardeen's transfer matrix element and the position of the separating surface: a numerical check

```python
"""Bardeen's surface matrix element and the position of the separating surface.

Result under test, with Delta = E_L - E_R and the surface normal pointing right:
  M(S) = integral over S of (hbar^2/2m)(psi_R grad psi_L - psi_L grad psi_R)
  M(S2) - M(S1) = -Delta * (integral of psi_R psi_L between the surfaces)
so M does not depend on S if Delta = 0.  In a flat barrier
  M(s) = M(s0) exp[m Delta (s-s0)/(hbar^2 kbar)],  kbar = (kappa_L+kappa_R)/2.
psi_L, psi_R: real states of the isolated left and right wells; kappa: decay
constants; m: mass.  Lengths in nm, energies in eV, masses in electron masses.
H2 = hbar^2/(2 m_e), so that hbar^2/(2m) = H2/m.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import j0, j1

H2 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
HBAR_EV_FS = const.hbar / const.e * 1e15

# Rough GaAs/AlGaAs values, not all for one aluminium fraction
V, MW, MB = 0.30, 0.067, 0.092       # offset, well mass, barrier mass
WL, WR, D = 6.0, 7.0, 4.0            # left well, right well, barrier
GAP_W, GAP_B = 1.4, 1.8              # band gaps, for nonparabolicity only
EPS_R, SHEET_CM2 = 13.0, 1e11        # permittivity, sheet density
LIFETIME_FS, TEMP, MONOLAYER = 200.0, 300.0, 0.28


def gauss(f, a, b, n=80):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * np.sum(w * f(0.5 * (b - a) * x + 0.5 * (a + b)))


def level(width, depth, mw=MW, mb=MB):
    """Ground level of one finite well, measured from its floor."""
    def mismatch(e):
        k, q = np.sqrt(mw * e / H2), np.sqrt(mb * (depth - e) / H2)
        return k / mw * np.sin(k * width / 2) - q / mb * np.cos(k * width / 2)
    top = min(depth, H2 / mw * (np.pi / width)**2)
    return brentq(mismatch, 1e-9, top, xtol=1e-15)


class WellState:
    """Normalized ground state of one isolated well in an endless barrier."""
    def __init__(self, width, centre, floor=0.0):
        e = level(width, V - floor)
        self.E, self.w, self.c = floor + e, width, centre
        self.k = np.sqrt(MW * e / H2)
        self.kappa = np.sqrt(MB * (V - self.E) / H2)
        self.edge = np.cos(self.k * width / 2)
        norm2 = (width / 2 + np.sin(self.k * width) / (2 * self.k)
                 + self.edge**2 / self.kappa)
        self.A = 1 / np.sqrt(norm2)

    def psi(self, z):
        x = np.asarray(z) - self.c
        tail = self.edge * np.exp(-self.kappa * (abs(x) - self.w / 2))
        return self.A * np.where(abs(x) < self.w / 2, np.cos(self.k * x), tail)

    def dpsi(self, z):
        x = np.asarray(z) - self.c
        tail = self.edge * np.exp(-self.kappa * (abs(x) - self.w / 2))
        return self.A * np.where(abs(x) < self.w / 2,
                                 -self.k * np.sin(self.k * x),
                                 -np.sign(x) * self.kappa * tail)


def surface_element(L, R, s):
    return float(H2 / MB * (R.psi(s) * L.dpsi(s) - L.psi(s) * R.dpsi(s)))


def grid_levels(wells, h, count):
    """Lowest levels by finite differences; wells = [(left, right, floor)]."""
    start, stop = -WL - 15.0, D + WR + 15.0
    n = int(round((stop - start) / h))
    z = start + (np.arange(n) + 0.5) * h
    U, m = np.full(n, V), np.full(n, MB)
    for a, b, floor in wells:
        inside = (z > a) & (z < b)
        U[inside], m[inside] = floor, MW
    mp = np.concatenate(([MB], m, [MB]))
    link = 2 / (mp[1:] + mp[:-1])
    diag = U + H2 / h**2 * (link[1:] + link[:-1])
    return eigh_tridiagonal(diag, -H2 / h**2 * link[1:-1], eigvals_only=True,
                            select='i', select_range=(0, count - 1))


# ---- Test A: graded barrier and graded mass, states integrated numerically
def U_graded(z):
    return 0.26 + 0.02 * z


def m_graded(z):
    return 0.088 + 0.002 * z


def kappa_graded(z, E):
    return np.sqrt(m_graded(z) * (U_graded(z) - E) / H2)


def integrate_state(E, z0, z1, sign):
    def rhs(z, y):                   # y = (psi, psi'/m)
        return [m_graded(z) * y[1], (U_graded(z) - E) / H2 * y[0]]
    y0 = [1.0, sign * kappa_graded(z0, E) / m_graded(z0)]
    return solve_ivp(rhs, (z0, z1), y0, method='DOP853', rtol=1e-11,
                     atol=1e-14, max_step=0.1, dense_output=True).sol


def graded_element(left, right, s):
    a, b = left(s), right(s)
    return H2 * (b[0] * a[1] - a[0] * b[1])


E_hi, E_lo = 0.075, 0.060
left_hi = integrate_state(E_hi, 8.0, -4.0, -1)
right_hi = integrate_state(E_hi, -4.0, 8.0, +1)
right_lo = integrate_state(E_lo, -4.0, 8.0, +1)
M_same = graded_element(left_hi, right_hi, np.linspace(0, 4, 41))
spread_same = np.ptp(M_same) / abs(M_same.mean())
assert spread_same < 1e-7
M_diff = graded_element(left_hi, right_lo, np.array([0.0, 2.0, 4.0]))
volume = gauss(lambda z: left_hi(z)[0] * right_lo(z)[0], 0, 4)
assert abs((M_diff[2] - M_diff[0]) / (-(E_hi - E_lo) * volume) - 1) < 1e-6
slow_numeric = np.log(M_diff[1:] / M_diff[:-1])
slow_law = np.array([(E_hi - E_lo) * gauss(
    lambda z: m_graded(z) / (2 * H2 * kappa_graded(z, (E_hi + E_lo) / 2)),
    a, a + 2) for a in (0.0, 2.0)])
assert np.all(abs(slow_numeric / slow_law - 1) < 0.01)

# ---- Test B: flat and bulging surfaces below a spherical tip state
# Here hbar^2/(2m) = 1 and energies are -kappa^2, measured from the barrier top.
rho_x, rho_w = np.polynomial.legendre.leggauss(400)
rho, rho_w = 20 * (rho_x + 1), 20 * rho_w
K_SIDE, KAP_L, TIP_Z, FLAT_Z = 0.4, 1.0, 3.0, 0.5
q_left = np.sqrt(KAP_L**2 + K_SIDE**2)


def tip_flux(kap_r, bulge):
    bump = bulge * np.exp(-rho**2 / 2)
    z, slope = FLAT_Z + bump, -rho * bump
    r = np.sqrt(rho**2 + (z - TIP_Z)**2)
    pl = j0(K_SIDE * rho) * np.exp(-q_left * z)
    pl_z, pl_r = -q_left * pl, -K_SIDE * j1(K_SIDE * rho) * np.exp(-q_left * z)
    pr = np.exp(-kap_r * r) / r
    radial = -(kap_r + 1 / r) * pr
    pr_z, pr_r = radial * (z - TIP_Z) / r, radial * rho / r
    flux = pr * (pl_z - slope * pl_r) - pl * (pr_z - slope * pr_r)
    return np.sum(rho_w * 2 * np.pi * rho * flux)


def tip_volume(kap_r, bulge):
    x, w = np.polynomial.legendre.leggauss(40)
    height = (bulge * np.exp(-rho**2 / 2))[:, None]
    z = FLAT_Z + height * (x + 1) / 2
    r = np.sqrt(rho[:, None]**2 + (z - TIP_Z)**2)
    dens = j0(K_SIDE * rho)[:, None] * np.exp(-q_left * z - kap_r * r) / r
    return np.sum(rho_w * 2 * np.pi * rho * np.sum(dens * w * height / 2, axis=1))


flat_same, bulge_same = tip_flux(KAP_L, 0.0), tip_flux(KAP_L, 1.0)
assert abs(bulge_same / flat_same - 1) < 1e-8
assert abs(flat_same / (-4 * np.pi * np.exp(-q_left * TIP_Z)) - 1) < 1e-8
KAP_R = 1.1
flat_diff, bulge_diff = tip_flux(KAP_R, 0.0), tip_flux(KAP_R, 1.0)
tip_delta = KAP_R**2 - KAP_L**2
assert abs((bulge_diff - flat_diff) / (-tip_delta * tip_volume(KAP_R, 1.0)) - 1) < 1e-7

# ---- Worked example, detuned wells: barrier occupies 0 < z < D
L, R = WellState(WL, -WL / 2), WellState(WR, D + WR / 2)
delta, kbar = L.E - R.E, (L.kappa + R.kappa) / 2
for state, well in ((L, (-WL, 0.0, 0.0)), (R, (D, D + WR, 0.0))):
    assert abs(grid_levels([well], 0.01, 1)[0] - state.E) < 2e-5
M0, Mmid, Md = (surface_element(L, R, s) for s in (0.0, D / 2, D))
x_lead = MB * delta * D / (2 * H2 * kbar)
assert abs(np.log(Md / M0) / x_lead - 1) < 1e-9
remainder = Md / Mmid - 1 - x_lead / 2
assert abs(remainder / x_lead**2 - 1 / 8) < 0.01
barrier_overlap = gauss(lambda z: L.psi(z) * R.psi(z), 0, D)
assert abs((Md - M0) / (-delta * barrier_overlap) - 1) < 1e-8

# Full volume element from the energy form over all space
segments = [(-WL - 30, -WL, V, MB), (-WL, 0, 0.0, MW), (0, D, V, MB),
            (D, D + WR, 0.0, MW), (D + WR, D + WR + 30, V, MB)]
energy_form = sum(gauss(lambda z: H2 / m * R.dpsi(z) * L.dpsi(z)
                        + U * R.psi(z) * L.psi(z), a, b)
                  for a, b, U, m in segments)
overlaps = [gauss(lambda z: R.psi(z) * L.psi(z), a, b) for a, b, _, _ in segments]
T_RL = energy_form - L.E * sum(overlaps)
T_LR = energy_form - R.E * sum(overlaps)
for s, M_s in ((0.0, M0), (D / 2, Mmid), (D, Md)):
    right_part = gauss(lambda z: R.psi(z) * L.psi(z), s, D) + sum(overlaps[3:])
    assert abs((M_s - delta * right_part) / T_RL - 1) < 1e-8

# ---- Worked example, aligned wells: left floor lowered until levels meet
drop = brentq(lambda u: level(WL, V + u) - u - R.E, 0.0, 0.1, xtol=1e-15)
LA = WellState(WL, -WL / 2, -drop)
MA = [surface_element(LA, R, s) for s in (0.0, D / 2, D)]
assert np.ptp(MA) < 1e-9 * abs(MA[0])
pair = [(-WL, 0.0, -drop), (D, D + WR, 0.0)]
gap_coarse, gap_fine = (np.diff(grid_levels(pair, h, 2))[0] for h in (0.02, 0.01))
assert abs(gap_coarse / gap_fine - 1) < 1e-3
assert abs(2 * abs(MA[1]) / gap_fine - 1) < 0.02

# ---- Sizes of neglected effects
def nonparabolic(width):
    E = level(width, V)
    for _ in range(60):
        mb = MB * (1 - (V - E) / GAP_B)
        E = level(width, V, MW * (1 + E / GAP_W), mb)
    mb = MB * (1 - (V - E) / GAP_B)
    return E, np.sqrt(mb * (V - E) / H2)


EL_np, kL_np = nonparabolic(WL)
ER_np, kR_np = nonparabolic(WR)
field = const.e * SHEET_CM2 * 1e4 / (const.epsilon_0 * EPS_R)       # V/m
field_shift = field * (D + (WL + WR) / 2) * 1e-9                     # eV
broadening = HBAR_EV_FS / LIFETIME_FS
kT = const.k * TEMP / const.e
lowering = kT * (1 - MW / MB)
E_mean = (L.E + R.E) / 2
k_cold = np.sqrt(MB * (V - E_mean) / H2)
k_warm = np.sqrt(MB * (V - E_mean - lowering) / H2)

# ---- Output
print(f"Inputs: offset {V:.2f} eV; masses well {MW}, barrier {MB} m_e")
print(f"Inputs: left well {WL} nm, right well {WR} nm, barrier {D} nm")
print(f"hbar^2/(2 m_e) = {H2:.6f} eV nm^2")
print("-- detuned wells")
print(f"E_L = {L.E*1e3:.3f} meV, E_R = {R.E*1e3:.3f} meV")
print(f"Delta = E_L - E_R = {delta*1e3:.3f} meV")
print(f"kappa_L = {L.kappa:.5f}, kappa_R = {R.kappa:.5f}, mean = {kbar:.5f} 1/nm")
print(f"psi_L at left face = {float(L.psi(0.0)):.5f} nm^-1/2")
print(f"psi_R at right face = {float(R.psi(D)):.5f} nm^-1/2")
print(f"M at left face = {M0*1e3:.4f} meV")
print(f"M at middle = {Mmid*1e3:.4f} meV")
print(f"M at right face = {Md*1e3:.4f} meV")
print(f"Leading relative change over barrier = {100*x_lead:.3f} %")
print(f"Actual M(right)/M(left) - 1 = {100*(Md/M0-1):.3f} %")
print(f"Actual |M|^2 ratio - 1 = {100*((Md/M0)**2-1):.3f} %")
print(f"Leading relative change per nm = {100*x_lead/D:.3f} %/nm")
print(f"Traversal time m d/(hbar kbar) = {HBAR_EV_FS*x_lead/delta:.3f} fs")
print(f"Overlap integral: barrier {barrier_overlap:.5f}, all space {sum(overlaps):.5f}")
print(f"Volume element <R|H-E_L|L> = {T_RL*1e3:.4f} meV")
print(f"Volume element <L|H-E_R|R> = {T_LR*1e3:.4f} meV")
print("-- aligned wells")
print(f"Left floor lowered by {drop*1e3:.3f} meV; common level {LA.E*1e3:.3f} meV")
print(f"M left, middle, right = {MA[0]*1e3:.4f}, {MA[1]*1e3:.4f}, {MA[2]*1e3:.4f} meV")
print(f"2|M| = {2*abs(MA[1])*1e3:.4f} meV")
print(f"Diagonalized gap = {gap_fine*1e3:.4f} meV (grid step 0.01 nm)")
print(f"Gap shift from grid 0.02 to 0.01 nm = {(gap_fine-gap_coarse)*1e6:.3f} ueV")
print(f"2|M| relative to gap, minus 1 = {100*(2*abs(MA[1])/gap_fine-1):.3f} %")
print("-- general tests")
print(f"Graded barrier: inputs E_L {E_hi*1e3:.0f}, E_R {E_lo*1e3:.0f} meV")
print(f"Graded barrier, equal energies: relative spread of M = {spread_same:.1e}")
print(f"Graded, 0-2 nm: ln ratio {slow_numeric[0]:.5f}, slow law {slow_law[0]:.5f}")
print(f"Graded, 2-4 nm: ln ratio {slow_numeric[1]:.5f}, slow law {slow_law[1]:.5f}")
print(f"Tip, equal energies: bulged/flat - 1 = {bulge_same/flat_same-1:.1e}")
print(f"Tip, kappa_R/kappa_L = {KAP_R/KAP_L:.1f}: bulged/flat - 1 = "
      f"{100*(bulge_diff/flat_diff-1):.3f} %")
print("-- neglected effects (rough inputs)")
print(f"Nonparabolic (gaps {GAP_W}, {GAP_B} eV): Delta = {(EL_np-ER_np)*1e3:.3f} meV")
print(f"  change of ln|M| over barrier = {100*(kR_np-kL_np)*D:.3f} %")
print(f"  factor on exp(-kbar d) = {np.exp((kbar-(kL_np+kR_np)/2)*D):.3f}")
print(f"Between opposite sheet charges {SHEET_CM2:.0e} cm^-2, eps_r {EPS_R:.0f}: field {field*1e-8:.4f} MV/cm")
print(f"  shift between well centres = {field_shift*1e3:.2f} meV")
print(f"  drop over barrier = {field*D*1e-6:.2f} meV")
print(f"Lifetime {LIFETIME_FS:.0f} fs: broadening hbar/tau = {broadening*1e3:.2f} meV")
print(f"  leading change of M over barrier for that mismatch = {100*x_lead*broadening/delta:.2f} %")
print(f"In-plane energy kT at {TEMP:.0f} K = {kT*1e3:.2f} meV")
print(f"  barrier lowering {lowering*1e3:.2f} meV, factor on exp(-kappa d) at fixed levels = "
      f"{np.exp((k_cold-k_warm)*D):.3f}")
print(f"Monolayer {MONOLAYER} nm: left level shift = "
      f"{(level(WL+MONOLAYER, V)-L.E)*1e3:.2f} meV")
print(f"  factor on exp(-kbar d) for thicker barrier = {np.exp(-kbar*MONOLAYER):.3f}")
print("done: every assertion held")
```

Output:

```
Inputs: offset 0.30 eV; masses well 0.067, barrier 0.092 m_e
Inputs: left well 6.0 nm, right well 7.0 nm, barrier 4.0 nm
hbar^2/(2 m_e) = 0.038100 eV nm^2
-- detuned wells
E_L = 65.347 meV, E_R = 53.335 meV
Delta = E_L - E_R = 12.012 meV
kappa_L = 0.75274, kappa_R = 0.77177, mean = 0.76225 1/nm
psi_L at left face = 0.24293 nm^-1/2
psi_R at right face = 0.21046 nm^-1/2
M at left face = -1.4731 meV
M at middle = -1.5302 meV
M at right face = -1.5896 meV
Leading relative change over barrier = 7.610 %
Actual M(right)/M(left) - 1 = 7.908 %
Actual |M|^2 ratio - 1 = 16.440 %
Leading relative change per nm = 1.903 %/nm
Traversal time m d/(hbar kbar) = 4.170 fs
Overlap integral: barrier 0.00970, all space 0.01906
Volume element <R|H-E_L|L> = -1.6498 meV
Volume element <L|H-E_R|R> = -1.4209 meV
-- aligned wells
Left floor lowered by 13.011 meV; common level 53.335 meV
M left, middle, right = -1.4788, -1.4788, -1.4788 meV
2|M| = 2.9576 meV
Diagonalized gap = 2.9571 meV (grid step 0.01 nm)
Gap shift from grid 0.02 to 0.01 nm = -0.034 ueV
2|M| relative to gap, minus 1 = 0.016 %
-- general tests
Graded barrier: inputs E_L 75, E_R 60 meV
Graded barrier, equal energies: relative spread of M = 2.7e-15
Graded, 0-2 nm: ln ratio 0.05015, slow law 0.05006
Graded, 2-4 nm: ln ratio 0.04697, slow law 0.04692
Tip, equal energies: bulged/flat - 1 = -6.7e-16
Tip, kappa_R/kappa_L = 1.1: bulged/flat - 1 = 3.603 %
-- neglected effects (rough inputs)
Nonparabolic (gaps 1.4, 1.8 eV): Delta = 12.219 meV
  change of ln|M| over barrier = 6.119 %
  factor on exp(-kbar d) = 1.243
Between opposite sheet charges 1e+11 cm^-2, eps_r 13: field 0.0139 MV/cm
  shift between well centres = 14.62 meV
  drop over barrier = 5.57 meV
Lifetime 200 fs: broadening hbar/tau = 3.29 meV
  leading change of M over barrier for that mismatch = 2.09 %
In-plane energy kT at 300 K = 25.85 meV
  barrier lowering 7.02 meV, factor on exp(-kappa d) at fixed levels = 1.046
Monolayer 0.28 nm: left level shift = -3.74 meV
  factor on exp(-kbar d) for thicker barrier = 0.808
done: every assertion held
```
